# Shell-Resolved Contact Field of Mn2+ in Unrestricted Hartree-Fock: a numerical check

```python
# Result under test: core polarization of the free Mn2+ ion (3d5, S = 5/2) in
# nonrelativistic unrestricted Hartree-Fock (UHF) with a point nucleus.
#   chi = (4 pi / 2S) sum_n [ |psi_n,up(0)|^2 - |psi_n,down(0)|^2 ]  (a0^-3)
# is negative in the canonical 2s shell, positive in 3s, and negative in total.
# The often quoted total of -3 is compared with the converged UHF value.
# Radial orbitals: psi = u(r) Y_lm / r, so |psi_ns(0)|^2 = u'(0)^2 / (4 pi).
# F_up, F_down = F_mean +/- W are the Fock operators of the s electrons.
# Hartree atomic units are used, except for the magnetic field (tesla).
# Positive field: parallel to the spin magnetic moment of the ion.
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as const
from pyscf import gto, scf

UP, DOWN = 0, 1
SHELLS = ("1s", "2s", "3s")
QUOTED_TOTAL = -3.0                       # figure to be examined, a0^-3
A0 = const.physical_constants["Bohr radius"][0]
MU_B = const.physical_constants["Bohr magneton"][0]
G_E = abs(const.physical_constants["electron g factor"][0])


def angular_weight(l, k, lp):
    """Square of the 3j symbol (l k lp; 0 0 0), from its Legendre integral."""
    x, w = leggauss(12)
    product = Legendre.basis(l)(x) * Legendre.basis(k)(x) * Legendre.basis(lp)(x)
    return 0.5 * np.sum(w * product)


WEIGHT = {(l, k, lp): angular_weight(l, k, lp)
          for l in range(3) for lp in range(3)
          for k in range(abs(l - lp), l + lp + 1, 2)}


class Mesh:
    """Finite elements with Gauss-Lobatto points; u = 0 at both ends."""

    def __init__(self, edges, n):
        P = Legendre.basis(n - 1)
        x = np.concatenate([[-1.0], np.sort(P.deriv().roots().real), [1.0]])
        p = P(x)
        w = 2.0 / (n * (n - 1) * p**2)
        deriv = np.zeros((n, n))          # deriv[q, i] = L_i'(x_q)
        for q in range(n):
            for i in range(n):
                if q != i:
                    deriv[q, i] = p[q] / (p[i] * (x[q] - x[i]))
        deriv[0, 0] = -n * (n - 1) / 4.0
        deriv[-1, -1] = n * (n - 1) / 4.0
        size = (len(edges) - 1) * (n - 1) + 1
        r, weight = np.zeros(size), np.zeros(size)
        stiff, slope = np.zeros((size, size)), np.zeros(size)
        for e in range(len(edges) - 1):
            half = 0.5 * (edges[e + 1] - edges[e])
            s = slice(e * (n - 1), e * (n - 1) + n)
            r[s] = edges[e] + half * (x + 1.0)
            weight[s] += half * w
            stiff[s, s] += deriv.T @ (w[:, None] * deriv) / half
            if e == 0:
                slope[s] = deriv[0] / half
        root = np.sqrt(weight[1:-1])
        self.r = r[1:-1]
        self.stiff = stiff[1:-1, 1:-1] / np.outer(root, root)
        self.slope = slope[1:-1] / root   # u'(0) = slope . coefficients
        self.coulomb = []                 # kernels r_<^k / r_>^(k+1)
        scale = self.r * root
        for k in range(5):
            A = self.stiff + np.diag(k * (k + 1) / self.r**2)
            kernel = (2 * k + 1) * np.linalg.inv(A) / np.outer(scale, scale)
            kernel += np.outer(self.r**k, self.r**k) / edges[-1]**(2 * k + 1)
            self.coulomb.append(0.5 * (kernel + kernel.T))


def exchange(mesh, l, lp, density):
    """Exchange of shell l with full one-spin subshells lp."""
    total = np.zeros_like(density)
    for k in range(abs(l - lp), l + lp + 1, 2):
        total += (2 * lp + 1) * WEIGHT[l, k, lp] * mesh.coulomb[k] * density
    return total


def radial_uhf(mesh, Z, filling, removed=(), start=None):
    """filling[(l, spin)] = number of full subshells of that l and spin;
    removed = pairs (l, l') between which exchange is switched off."""
    r = mesh.r
    core = {l: 0.5 * mesh.stiff + np.diag(0.5 * l * (l + 1) / r**2 - Z / r)
            for l in {key[0] for key in filling}}

    def build_fock(D):
        rho = sum((2 * l + 1) * np.diag(d) for (l, s), d in D.items())
        J = np.diag(mesh.coulomb[0] @ rho)
        F = {}
        for l, s in filling:
            F[l, s] = core[l] + J
            for lp, sp in filling:
                if sp == s and (min(l, lp), max(l, lp)) not in removed:
                    F[l, s] = F[l, s] - exchange(mesh, l, lp, D[lp, sp])
        return F

    def fill(F):
        D = {}
        for key, count in filling.items():
            c = np.linalg.eigh(F[key])[1][:, :count]
            D[key] = c @ c.T
        return D

    if start is None:                     # screened-nucleus starting potential
        others = sum((2 * l + 1) * c for (l, s), c in filling.items()) - 1
        d = 0.86
        screen = 1.0 / (1.0 + d * others**0.4 * (np.exp(r / d) - 1.0))
        shift = np.diag(others * (1.0 - screen) / r)
        D = fill({key: core[key[0]] + shift for key in filling})
    else:
        D = {key: value.copy() for key, value in start.items()}
    for iteration in range(400):
        new = fill(build_fock(D))
        change = max(np.abs(new[key] - D[key]).max() for key in D)
        D = {key: 0.5 * (D[key] + new[key]) for key in D}
        if change < 1e-8:
            break
    else:
        raise RuntimeError("radial UHF did not converge")
    F = build_fock(D)
    energy = 0.5 * sum((2 * l + 1) * np.sum(D[l, s] * (core[l] + F[l, s]))
                       for l, s in filling)
    eps, orb = {}, {}
    for key, count in filling.items():
        e, c = np.linalg.eigh(F[key])
        eps[key], orb[key] = e[:count], c[:, :count]
    return dict(E=energy, D=D, F=F, eps=eps, orb=orb)


def contact_density(mesh, orbitals):
    return (mesh.slope @ orbitals)**2 / (4.0 * np.pi)


def contact_field(spin_density):
    """Field in tesla from (rho_up - rho_down)(0) in a0^-3."""
    return 2.0 / 3.0 * const.mu_0 * 0.5 * G_E * MU_B * spin_density / A0**3


mesh = Mesh([0, 0.15, 0.5, 1.2, 2.5, 5, 10, 20], 15)
mesh2 = Mesh([0, 0.1, 0.3, 0.8, 1.6, 3, 6, 12, 25], 13)

# Hydrogen: known energy and contact density calibrate the solver.
hyd = radial_uhf(mesh, 1, {(0, UP): 1})
rho_H = contact_density(mesh, hyd["orb"][0, UP])[0]
chi_H = 4.0 * np.pi * rho_H

# Biot-Savart field at the centre of the hydrogen 1s spin magnetization.
x, wx = leggauss(200)
radius, w_radius = 15.0 * A0 * (x + 1.0), 15.0 * A0 * wx
dM_dr = -G_E * MU_B / (np.pi * A0**4) * np.exp(-2.0 * radius / A0)
cosine, w_cosine = leggauss(12)
angular = 0.0
for c, w in zip(cosine, w_cosine):
    unit = np.array([np.sqrt(1.0 - c * c), 0.0, c])
    current = np.cross(unit, [0.0, 0.0, 1.0])
    angular += 2.0 * np.pi * w * np.cross(current, -unit)[2]
B_H = const.mu_0 / (4.0 * np.pi) * np.sum(w_radius * dM_dr) * angular

# Mn2+: self-consistent shell contributions on two different meshes.
S = 2.5
factor = 4.0 * np.pi / (2.0 * S)
ion = {(0, UP): 3, (0, DOWN): 3, (1, UP): 2, (1, DOWN): 2, (2, UP): 1}


def shell_chi(m, result):
    return factor * (contact_density(m, result["orb"][0, UP])
                     - contact_density(m, result["orb"][0, DOWN]))


mn = radial_uhf(mesh, 25, ion)
chi = shell_chi(mesh, mn)
total = chi.sum()
check = radial_uhf(mesh2, 25, ion)
chi2 = shell_chi(mesh2, check)

# Causes: remove core-3d exchange, starting from the polarized solution.
no_core_d = radial_uhf(mesh, 25, ion, {(0, 2), (1, 2)}, mn["D"])
chi_no_core_d = shell_chi(mesh, no_core_d).sum()
no_s_d = radial_uhf(mesh, 25, ion, {(0, 2)}, mn["D"])
chi_no_s_d = shell_chi(mesh, no_s_d).sum()

# Response formula: occupied-occupied and occupied-empty parts.
F_up, F_down = mn["F"][0, UP], mn["F"][0, DOWN]
eps, phi = np.linalg.eigh(0.5 * (F_up + F_down))
phi = phi * np.where(mesh.slope @ phi < 0.0, -1.0, 1.0)
amp = mesh.slope @ phi / np.sqrt(4.0 * np.pi)


def response(W):
    Wm = phi.T @ W @ phi
    occupied, empty = np.zeros(3), np.zeros(3)
    for n in range(3):
        for m in range(len(eps)):
            if m != n:
                term = 4 * factor * amp[n] * amp[m] * Wm[m, n] / (eps[n] - eps[m])
                if m < 3:
                    occupied[n] += term
                else:
                    empty[n] += term
    return occupied, empty, Wm


W_full = 0.5 * (F_up - F_down)
W_3d = -0.5 * exchange(mesh, 0, 2, mn["D"][2, UP])
occ_part, empty_part, W_matrix = response(W_full)
direct_total = response(W_3d)[1].sum()
feedback_total = response(W_full - W_3d)[1].sum()
pair_23 = (4 * factor * amp[1] * amp[2] * W_matrix[1, 2] / (eps[1] - eps[2]))


# Same determinant, other orbitals: align each spin's orbitals with phi.
def align(orbitals):
    left, _, right = np.linalg.svd(orbitals.T @ phi[:, :3])
    return orbitals @ left @ right


aligned = factor * (contact_density(mesh, align(mn["orb"][0, UP]))
                    - contact_density(mesh, align(mn["orb"][0, DOWN])))

# Independent three-dimensional UHF in an uncontracted Gaussian basis.
basis = [[0, [0.1 * 2.0**i, 1.0]] for i in range(28)]
basis += [[1, [0.15 * 2.5**i, 1.0]] for i in range(13)]
basis += [[2, [0.15 * 2.5**i, 1.0]] for i in range(8)]
closed = gto.M(atom="Mn 0 0 0", basis={"Mn": basis}, charge=7, spin=0, verbose=0)
guess = scf.RHF(closed)                   # 3d is the lowest empty level here
guess.conv_tol = 1e-6
guess.kernel()
C = guess.mo_coeff
mol = gto.M(atom="Mn 0 0 0", basis={"Mn": basis}, charge=2, spin=5, verbose=0)
gauss = scf.UHF(mol)
gauss._eri = guess._eri
gauss.conv_tol, gauss.conv_tol_grad, gauss.max_cycle = 1e-8, 1e-5, 100
gauss.kernel(np.array([C[:, :14] @ C[:, :14].T, C[:, :9] @ C[:, :9].T]))
ao_origin = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
gauss_density = []
for s in (UP, DOWN):
    value = (ao_origin @ gauss.mo_coeff[s][:, gauss.mo_occ[s] > 0])**2
    gauss_density.append(value[value > 1.0])             # s orbitals only
    assert len(gauss_density[s]) == 3
chi_gauss = factor * (gauss_density[UP] - gauss_density[DOWN])

# Printed record.
field_unit = contact_field(1.0 / factor)
rho = [contact_density(mesh, mn["orb"][0, s]) for s in (UP, DOWN)]
mean_r = [mesh.r @ mn["orb"][0, s]**2 for s in (UP, DOWN)]
K_3d = -2.0 * W_3d
print(f"H: chi = {chi_H:.5f} a0^-3, contact field = {B_H:.3f} T")
print(f"Mn2+: S = {S}, field per unit chi = {field_unit:.3f} T a0^3")
print(f"UHF energy, radial   = {mn['E']:.5f} hartree")
print(f"UHF energy, Gaussian = {gauss.e_tot:.5f} hartree")
print(f"3d up: energy = {mn['eps'][2, UP][0]:.4f} hartree, "
      f"<r> = {mesh.r @ mn['orb'][2, UP][:, 0]**2:.4f} a0")
for n, name in enumerate(SHELLS):
    print(f"{name} |psi(0)|^2 up, down = {rho[0][n]:.4f}, {rho[1][n]:.4f} a0^-3")
    print(f"{name} energy up, down = {mn['eps'][0, UP][n]:.4f}, "
          f"{mn['eps'][0, DOWN][n]:.4f} hartree")
    print(f"{name} <r> up, down = {mean_r[0][n]:.5f}, {mean_r[1][n]:.5f} a0")
    print(f"{name} exchange integral G2 with 3d = "
          f"{phi[:, n] @ K_3d @ phi[:, n]:.5f} hartree")
    print(f"{name} canonical chi = {chi[n]:.3f} a0^-3, "
          f"field = {field_unit * chi[n]:.2f} T")
    print(f"{name} response: occupied part = {occ_part[n]:.3f}, "
          f"empty part = {empty_part[n]:.3f} a0^-3")
    print(f"{name} aligned-orbital chi = {aligned[n]:.3f} a0^-3")
    print(f"{name} Gaussian UHF chi = {chi_gauss[n]:.3f} a0^-3")
print(f"total chi = {total:.3f} a0^-3, field = {field_unit * total:.2f} T")
print(f"total chi minus quoted {QUOTED_TOTAL:.0f} = "
      f"{total - QUOTED_TOTAL:.3f} a0^-3")
print(f"total chi, second mesh = {chi2.sum():.3f} a0^-3")
print(f"total chi, Gaussian UHF = {chi_gauss.sum():.3f} a0^-3")
print(f"total chi, response formula = {empty_part.sum():.3f} a0^-3")
print(f"  direct 3d exchange = {direct_total:.3f} a0^-3")
print(f"  core exchange feedback = {feedback_total:.3f} a0^-3")
print(f"2s-3s: W = {W_matrix[1, 2]:.5f} hartree, "
      f"e(2s)-e(3s) = {eps[1] - eps[2]:.4f} hartree")
print(f"2s-3s: phi(0) = {amp[1]:.3f}, {amp[2]:.3f} a0^-3/2")
print(f"2s-3s: chi moved into 2s by mixing = {pair_23:.3f} a0^-3")
print(f"total chi without s-3d exchange = {chi_no_s_d:.3f} a0^-3")
print(f"|total chi| without core-3d exchange = {abs(chi_no_core_d):.1e} a0^-3")

# Tests of solver and units.
assert abs(hyd["E"] + 0.5) < 1e-7 and abs(chi_H - 4.0) < 1e-5
assert abs(B_H / contact_field(rho_H) - 1.0) < 1e-5
assert abs(mn["E"] - check["E"]) < 1e-4
assert np.abs(chi - chi2).max() < 5e-3
# Independent Gaussian calculation; the tolerance covers its cusp error.
assert gauss.converged
assert -1e-4 < gauss.e_tot - mn["E"] < 0.05
assert np.abs(chi_gauss - chi).max() < 0.15
assert abs(chi_gauss.sum() - total) < 0.15
# Shell pattern, sign of the total, and its distance from the quoted figure.
assert chi[1] < -3.0 and chi[2] > 1.5 and abs(chi[0]) < 1.0
assert total < 0.0 and abs(total - QUOTED_TOTAL) > 0.75
# Without core-3d exchange only the SCF convergence error remains.
assert abs(chi_no_core_d) < 2e-3
# Response formula and aligned orbitals; neglected terms are O(W^3).
assert np.abs(occ_part + empty_part - chi).max() < 0.2
assert abs(empty_part.sum() - total) < 0.15
assert abs(aligned.sum() - total) < 1e-5
assert np.abs(aligned - empty_part).max() < 0.2
print("ALL CHECKS PASSED")
```

It prints:

```
H: chi = 4.00000 a0^-3, contact field = 16.708 T
Mn2+: S = 2.5, field per unit chi = 20.886 T a0^3
UHF energy, radial   = -1149.11062 hartree
UHF energy, Gaussian = -1149.10553 hartree
3d up: energy = -1.2884 hartree, <r> = 1.0987 a0
1s |psi(0)|^2 up, down = 4783.4364, 4783.5067 a0^-3
1s energy up, down = -241.1847, -241.1867 hartree
1s <r> up, down = 0.06153, 0.06153 a0
1s exchange integral G2 with 3d = 0.00155 hartree
1s canonical chi = -0.177 a0^-3, field = -3.69 T
1s response: occupied part = -0.209, empty part = 0.032 a0^-3
1s aligned-orbital chi = 0.032 a0^-3
1s Gaussian UHF chi = -0.175 a0^-3
2s |psi(0)|^2 up, down = 433.5888, 436.3819 a0^-3
2s energy up, down = -29.8166, -29.6816 hartree
2s <r> up, down = 0.28119, 0.28018 a0
2s exchange integral G2 with 3d = 0.13606 hartree
2s canonical chi = -7.020 a0^-3, field = -146.61 T
2s response: occupied part = -3.401, empty part = -3.619 a0^-3
2s aligned-orbital chi = -3.619 a0^-3
2s Gaussian UHF chi = -6.993 a0^-3
3s |psi(0)|^2 up, down = 59.1690, 57.8279 a0^-3
3s energy up, down = -4.6615, -4.2470 hartree
3s <r> up, down = 0.86042, 0.86370 a0
3s exchange integral G2 with 3d = 0.40826 hartree
3s canonical chi = 3.371 a0^-3, field = 70.40 T
3s response: occupied part = 3.609, empty part = -0.240 a0^-3
3s aligned-orbital chi = -0.239 a0^-3
3s Gaussian UHF chi = 3.354 a0^-3
total chi = -3.826 a0^-3, field = -79.91 T
total chi minus quoted -3 = -0.826 a0^-3
total chi, second mesh = -3.826 a0^-3
total chi, Gaussian UHF = -3.815 a0^-3
total chi, response formula = -3.827 a0^-3
  direct 3d exchange = -3.734 a0^-3
  core exchange feedback = -0.092 a0^-3
2s-3s: W = 0.05703 hartree, e(2s)-e(3s) = -25.2946 hartree
2s-3s: phi(0) = 20.856, 7.648 a0^-3/2
2s-3s: chi moved into 2s by mixing = -3.616 a0^-3
total chi without s-3d exchange = 0.112 a0^-3
|total chi| without core-3d exchange = 1.5e-07 a0^-3
ALL CHECKS PASSED
```
